# Transverse Impact Velocity of Ions Crossing a Magnetized Planar Sheath: verification in Python

```python
# Result under test: an ion of charge e and mass M crossing a planar sheath
# of thickness s without collisions, in a uniform magnetic field B parallel
# to the wafer, changes its transverse velocity by -e*B*s/M, whatever the
# potential profile or its time dependence, provided it reaches the wafer.
# Axes: x from sheath edge (0) to wafer (s), B along z, deflection along y.
# The full Lorentz force is integrated and compared with the derived formulas.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad

e = const.e
mass_u = 39.95                       # argon ion, atomic mass units
M = mass_u * const.atomic_mass
B = 10e-3                            # T
s = 2e-3                             # m
V = 300.0                            # V, total potential drop
Te = 3.0                             # eV, electron temperature
rf = 13.56e6                         # Hz
rf_depth = 0.8                       # relative modulation of the drop
pressure_mtorr = 3.0
gas_temperature = 300.0              # K
cross_section = 1e-18                # m^2, rough low-energy ion-atom value
ion_temperature = 0.05               # eV, rough value
trench_depth = 1e-6                  # m

omega_c = e * B / M
bohm = np.sqrt(e * Te / M)
v_side = omega_c * s                 # the claimed transverse speed

# Derivatives dg/dq of the potential drop V*g(q), q = x/s, g(0)=0, g(1)=1
slopes = {
    "uniform field": lambda q: 1.0,
    "space charge 4/3": lambda q: 4 / 3 * q ** (1 / 3),
    "parabolic": lambda q: 2 * q,
    "field reversing": lambda q: 1 + 1.5 * np.cos(2 * np.pi * q),
}
child = slopes["space charge 4/3"]


def fly(slope, field=B, thickness=s, drop=V, depth=0.0, phase=0.0,
        e_side=0.0, start=(bohm, 0.0, 0.0)):
    """Integrate the Lorentz force; return solution, end time, end state,
    and whether the wafer was reached."""
    b_vec = np.array([0.0, 0.0, field])

    def rhs(t, state):
        q = max(state[0], 0.0) / thickness
        swing = 1 + depth * np.sin(2 * np.pi * rf * t + phase)
        e_vec = np.array([drop * swing * slope(q) / thickness, e_side, 0.0])
        acc = e / M * (e_vec + np.cross(state[3:], b_vec))
        return np.concatenate([state[3:], acc])

    def wafer(t, state):
        return state[0] - thickness

    def returned(t, state):
        return state[0]

    wafer.terminal, wafer.direction = True, 1
    returned.terminal, returned.direction = True, -1
    sol = solve_ivp(rhs, (0, 2e-5), [0, 0, 0, *start], method="DOP853",
                    rtol=1e-10, atol=[1e-13] * 3 + [1e-6] * 3,
                    max_step=5e-9, events=[wafer, returned])
    assert sol.status == 1
    reached = len(sol.t_events[0]) > 0
    k = 0 if reached else 1
    return sol, sol.t_events[k][0], sol.y_events[k][0], reached


# Same transverse speed, different transit, for four steady profiles
v_total = np.sqrt(bohm**2 + 2 * e * V / M)
angle = np.arcsin(v_side / v_total)
rows = {}
for name, slope in slopes.items():
    sol, t_end, end, reached = fly(slope)
    assert reached
    assert abs(end[4] + v_side) < 1e-6 * v_side
    assert np.max(np.abs(sol.y[4] + omega_c * sol.y[0])) < 1e-6 * v_side
    assert abs(np.linalg.norm(end[3:]) / v_total - 1) < 1e-6
    assert abs(np.arctan2(-end[4], end[3]) / angle - 1) < 1e-5
    rows[name] = (t_end, -end[1], -end[4])
transits = [r[0] for r in rows.values()]
shifts = [r[1] for r in rows.values()]
assert max(transits) > 1.2 * min(transits)
assert max(shifts) > 1.2 * min(shifts)


# Transit time and displacement from the energy integral
def normal_speed(x):
    return np.sqrt(bohm**2 + 2 * e * V / M * (x / s) ** (4 / 3)
                   - (omega_c * x) ** 2)


t_quad = s * quad(lambda q: 1 / normal_speed(q * s), 0, 1, epsrel=1e-10)[0]
y_quad = s * quad(lambda q: omega_c * q * s / normal_speed(q * s), 0, 1,
                  epsrel=1e-10)[0]
t_child, y_child, _ = rows["space charge 4/3"]
assert abs(t_quad / t_child - 1) < 1e-6
assert abs(y_quad / y_child - 1) < 1e-6

# Doubled voltage at fixed thickness; doubled thickness at fixed voltage
end_2v = fly(child, drop=2 * V)[2]
end_2s = fly(child, thickness=2 * s)[2]
assert abs(end_2v[4] + v_side) < 1e-6 * v_side
assert abs(end_2s[4] + 2 * v_side) < 1e-6 * v_side

# An initial transverse velocity is added to the deflection
end = fly(child, start=(bohm, 300.0, 200.0))[2]
assert abs(end[4] - (300.0 - v_side)) < 1e-5
assert abs(end[5] - 200.0) < 1e-5

# Oscillating potential: energy and angle vary, transverse speed does not
rf_energy, rf_side, rf_angle = [], [], []
for phase in np.linspace(0, 2 * np.pi, 12, endpoint=False):
    _, _, end, reached = fly(child, depth=rf_depth, phase=phase)
    assert reached
    rf_energy.append(M * np.dot(end[3:], end[3:]) / (2 * e))
    rf_side.append(-end[4])
    rf_angle.append(np.degrees(np.arctan2(-end[4], end[3])))
assert np.max(np.abs(np.array(rf_side) - v_side)) < 1e-6 * v_side
assert max(rf_energy) > 1.1 * min(rf_energy)
assert max(rf_angle) > 1.03 * min(rf_angle)

# Strong field: enough energy at the wafer is necessary, not sufficient
b_stop = M * v_total / (e * s)
b_strong = np.sqrt(0.5) * b_stop
_, _, end, reached_uniform = fly(slopes["uniform field"], field=b_strong)
assert reached_uniform
assert abs(-end[4] / (e * b_strong * s / M) - 1) < 1e-6
reached_late = fly(lambda q: 8 * q**7, field=b_strong)[3]
assert not reached_late
assert not fly(slopes["uniform field"], field=1.05 * b_stop)[3]

# A field along the wafer breaks the result; this value cancels it if the
# field fills the whole sheath
e_cancel = B * s / t_child
end = fly(child, e_side=e_cancel)[2]
assert abs(end[4]) < 1e-3 * v_side


# Space-charge sheath, neglecting electrons and the ions' entry speed:
# check current law and thickness growth with Poisson
current = 4 / 9 * const.epsilon_0 * np.sqrt(2 * e / M) * V**1.5 / s**2
s_double = s * 2**0.75
for drop, thick in ((V, s), (2 * V, s_double)):
    for q in (0.3, 0.6, 0.9):
        h = 1e-3
        phi = [drop * (q + d) ** (4 / 3) for d in (-h, 0.0, h)]
        curvature = (phi[0] - 2 * phi[1] + phi[2]) / (h * thick) ** 2
        charge = current / np.sqrt(2 * e * phi[1] / M)
        assert abs(const.epsilon_0 * curvature / charge - 1) < 1e-4
edge_density = current / (e * bohm)

# Sizes of neglected effects
gas_density = (pressure_mtorr * 1e-3 * const.torr
               / (const.k * gas_temperature))
free_path = 1 / (gas_density * cross_section)
collided = 1 - np.exp(-s / free_path)
v_thermal = np.sqrt(e * ion_temperature / M)
v_presheath = omega_c * free_path
electron_radius = np.sqrt(const.m_e * e * Te) / (e * B)

print(f"ion mass: {mass_u:.2f} u = {M:.4e} kg")
print(f"magnetic field: {B*1e3:.1f} mT")
print(f"sheath thickness: {s*1e3:.1f} mm")
print(f"potential drop: {V:.0f} V")
print(f"electron temperature: {Te:.1f} eV")
print(f"ion cyclotron frequency eB/M: {omega_c:.4e} rad/s")
print(f"entry (Bohm) speed: {bohm:.1f} m/s")
print(f"transverse speed eBs/M: {v_side:.3f} m/s")
print(f"total impact speed: {v_total:.1f} m/s")
print(f"impact energy: {M*v_total**2/(2*e):.2f} eV")
print(f"transverse energy: {M*v_side**2/(2*e)*1e3:.4f} meV")
print(f"impact angle: {np.degrees(angle):.4f} deg")
print(f"sideways shift in 1 um trench: {trench_depth*np.tan(angle)*1e9:.3f} nm")
print("profile: transit ns, displacement um, transverse speed m/s")
for name, (t_end, shift, side) in rows.items():
    print(f"  {name}: {t_end*1e9:.2f}, {shift*1e6:.3f}, {side:.3f}")
print(f"transverse speed at 2V, same s: {-end_2v[4]:.3f} m/s")
print(f"transverse speed at 2s, same V: {-end_2s[4]:.3f} m/s")
print(f"RF frequency: {rf/1e6:.2f} MHz, modulation {rf_depth:.1f}")
print(f"transit in RF periods: {t_child*rf:.2f}")
print(f"RF impact energy: {min(rf_energy):.1f} to {max(rf_energy):.1f} eV")
print(f"RF impact angle: {min(rf_angle):.4f} to {max(rf_angle):.4f} deg")
print(f"RF transverse speed: {min(rf_side):.3f} to {max(rf_side):.3f} m/s")
print(f"field above which no ion arrives: {b_stop:.3f} T")
print(f"strong test field: {b_strong:.3f} T")
print(f"  uniform-field profile reaches wafer: {reached_uniform}")
print(f"  late-dropping profile (power 8) reaches wafer: {reached_late}")
print(f"cancelling field along wafer, filling the sheath: {e_cancel/100:.3f} V/cm")
print(f"Child-law ion current density: {current/10:.3f} mA/cm2")
print(f"sheath-edge ion density (low estimate): {edge_density/1e6:.3e} cm^-3")
print(f"Child-law thickness at 2V, same current: {s_double*1e3:.3f} mm")
print(f"transverse speed at that thickness: {omega_c*s_double:.3f} m/s")
print(f"gas: {pressure_mtorr:.1f} mTorr, {gas_temperature:.0f} K")
print(f"rough low-energy collision cross section: {cross_section*1e4:.1e} cm2")
print(f"ion mean free path: {free_path*1e3:.2f} mm")
print(f"fraction colliding in sheath (high estimate): {100*collided:.1f} %")
print(f"rough ion temperature: {ion_temperature:.2f} eV")
print(f"thermal transverse speed (rms, one axis): {v_thermal:.1f} m/s")
print(f"thermal angular spread: {np.degrees(v_thermal/v_total):.3f} deg")
print(f"deflection over one free path before sheath: {v_presheath:.1f} m/s")
print(f"electron gyroradius: {electron_radius*1e3:.3f} mm")
print("done: every assertion held")
```

Printed output:

```
ion mass: 39.95 u = 6.6339e-26 kg
magnetic field: 10.0 mT
sheath thickness: 2.0 mm
potential drop: 300 V
electron temperature: 3.0 eV
ion cyclotron frequency eB/M: 2.4152e+04 rad/s
entry (Bohm) speed: 2691.7 m/s
transverse speed eBs/M: 48.303 m/s
total impact speed: 38162.0 m/s
impact energy: 301.50 eV
transverse energy: 0.4830 meV
impact angle: 0.0725 deg
sideways shift in 1 um trench: 1.266 nm
profile: transit ns, displacement um, transverse speed m/s
  uniform field: 97.91, 1.680, 48.303
  space charge 4/3: 122.24, 1.876, 48.303
  parabolic: 175.67, 2.365, 48.303
  field reversing: 83.86, 1.695, 48.303
transverse speed at 2V, same s: 48.303 m/s
transverse speed at 2s, same V: 96.606 m/s
RF frequency: 13.56 MHz, modulation 0.8
transit in RF periods: 1.66
RF impact energy: 234.2 to 375.3 eV
RF impact angle: 0.0650 to 0.0823 deg
RF transverse speed: 48.303 to 48.303 m/s
field above which no ion arrives: 7.901 T
strong test field: 5.587 T
  uniform-field profile reaches wafer: True
  late-dropping profile (power 8) reaches wafer: False
cancelling field along wafer, filling the sheath: 1.636 V/cm
Child-law ion current density: 1.124 mA/cm2
sheath-edge ion density (low estimate): 2.605e+10 cm^-3
Child-law thickness at 2V, same current: 3.364 mm
transverse speed at that thickness: 81.236 m/s
gas: 3.0 mTorr, 300 K
rough low-energy collision cross section: 1.0e-14 cm2
ion mean free path: 10.36 mm
fraction colliding in sheath (high estimate): 17.6 %
rough ion temperature: 0.05 eV
thermal transverse speed (rms, one axis): 347.5 m/s
thermal angular spread: 0.522 deg
deflection over one free path before sheath: 250.1 m/s
electron gyroradius: 0.413 mm
done: every assertion held
```
